# Raman lineshape of a confined phonon

A nanocrystal of diameter $L$ carries an optical phonon whose displacement is the zone-centre pattern of the bulk crystal times the envelope

$$W(\mathbf r)=e^{-a r^2/L^2},\qquad a>0 .$$

The number $a$ fixes how strongly the vibration is confined. Two conventions are treated: $a=2$ (Richter) and $a=8\pi^2$ (Campbell–Fauchet). The model has these premises:

- The photon wavevector is set to zero.
- Each plane-wave component of $W$ scatters independently, with a strength proportional to its squared amplitude and a Raman matrix element that does not depend on $\mathbf q$.
- Each component gives a Lorentzian centred at the bulk frequency $\omega(\mathbf q)$, with the same full width at half maximum $\Gamma$.
- The branch is isotropic and parabolic, $\omega(q)=\omega_0-Aq^2$ with $A>0$, and the integral over $\mathbf q$ runs over all space.

## Problem 1: The wavevector weight

Find the normalised weight $p(\mathbf q)$ of the plane waves in the envelope, and write down the Raman line.

**Solution.** With $W(\mathbf r)=\int d^3q\,C(\mathbf q)e^{i\mathbf q\cdot\mathbf r}$, the amplitude is

$$C(\mathbf q)=\frac{1}{(2\pi)^3}\int d^3r\,e^{-ar^2/L^2}e^{-i\mathbf q\cdot\mathbf r}.$$

The integral factorises into three Cartesian integrals of the form

$$\int_{-\infty}^{\infty}dx\,e^{-ax^2/L^2}e^{-ikx}=L\sqrt{\frac{\pi}{a}}\;e^{-k^2L^2/(4a)} .$$

Hence $C\propto e^{-q^2L^2/(4a)}$. Squaring doubles the exponent, and normalisation gives

$$p(\mathbf q)=\left(\frac{L^2}{2\pi a}\right)^{3/2}e^{-q^2L^2/(2a)},\qquad \int d^3q\,p(\mathbf q)=1 .$$

Each Cartesian component of $\mathbf q$ is thus Gaussian with variance $a/L^2$. The exponent is $-q^2L^2/4$ for $a=2$ and $-q^2L^2/(16\pi^2)$ for $a=8\pi^2$.

The Raman line, normalised to unit area, is

$$I(\omega)=\int d^3q\;p(\mathbf q)\,\frac{\Gamma/(2\pi)}{[\omega-\omega(\mathbf q)]^2+(\Gamma/2)^2}. \tag{1}$$

## Problem 2: One frequency scale and one shape parameter

Show that, apart from its position and scale, the line depends on a single dimensionless parameter.

**Solution.** Measure the wavevector by $t=qL/\sqrt a$. The angular integration gives $4\pi q^2\,dq$, so that

$$4\pi q^2p(q)\,dq=m(t)\,dt,\qquad m(t)=\sqrt{\frac{2}{\pi}}\;t^2e^{-t^2/2}.$$

The frequency of a component becomes

$$\omega(q)=\omega_0-St^2,\qquad S=\frac{aA}{L^2}.$$

Let $y=(\omega_0-\omega)/S$ be the scaled red shift and $\gamma=\Gamma/(2S)$ the scaled half width. Then $\omega-\omega(q)=S(t^2-y)$, and (1) turns into $I(\omega)=P(y)/S$ with

$$P(y)=\frac{\gamma}{\pi}\int_0^\infty\frac{m(t)\,dt}{(y-t^2)^2+\gamma^2}. \tag{2}$$

The shape depends on $\gamma$ alone. Size, curvature and envelope enter through the one combination $S=aA/L^2$. At fixed $A$ and $\Gamma$, two conventions therefore produce identical lines when their values of $L/\sqrt a$ agree. For the two values of $a$ above this means

$$\frac{L_{\rm CF}}{L_{\rm R}}=\sqrt{\frac{8\pi^2}{2}}=2\pi .$$

## Problem 3: The centroid

Find the centroid of the line for any $\Gamma>0$. The integrand of the first moment of a Lorentzian falls off as $1/y$, so take the centroid as the limit of an integral with cutoffs placed symmetrically about $\omega_0$.

**Solution.** For one component, centred at $x=t^2$, the truncated first moment is

$$J_\Lambda(x)=\frac{\gamma}{\pi}\int_{-\Lambda}^{\Lambda}\frac{y\,dy}{(y-x)^2+\gamma^2}.$$

Writing $y=x+(y-x)$ and integrating the two parts gives

$$J_\Lambda(x)=\frac{x}{\pi}\left[\arctan\frac{\Lambda-x}{\gamma}+\arctan\frac{\Lambda+x}{\gamma}\right]+\frac{\gamma}{2\pi}\ln\frac{(\Lambda-x)^2+\gamma^2}{(\Lambda+x)^2+\gamma^2}.$$

For $\Lambda\to\infty$ the bracket tends to $\pi$ and the logarithm to zero, so $J_\Lambda(x)\to x$.

The limit may be taken under the integral over $t$. The first term is at most $x$ in magnitude. Since $\Lambda+x\le|\Lambda-x|+2x$, the logarithm is bounded in magnitude by $\ln(2+8x^2/\gamma^2)$. Both bounds are independent of $\Lambda$ and integrable with the weight $m(t)$, so dominated convergence applies.

The scaled centroid is therefore the mean of $t^2$. This is the sum of three unit variances:

$$\langle t^2\rangle=\int_0^\infty m(t)\,t^2\,dt=3 .$$

In frequency units,

$$\boxed{\;\omega_{\rm centroid}=\omega_0-3S=\omega_0-\frac{3aA}{L^2}\;}$$

The width $\Gamma$ has dropped out.

## Problem 4: Peak and width of a line with small $\Gamma$

Find the position of the maximum and the full width at half maximum in the limit $\Gamma\to0$ at fixed $S$.

**Solution.** The component centres $y=t^2$ have the density $g(y)=m(t)\,dt/dy$ with $dt/dy=1/(2\sqrt y)$:

$$g(y)=\frac{\sqrt y\,e^{-y/2}}{\sqrt{2\pi}}\quad(y>0),\qquad g(y)=0\quad(y\le0).$$

Equation (2) is the convolution of $g$ with a Lorentzian of half width $\gamma$. Because $g$ is continuous and vanishes at infinity, $P$ converges uniformly to $g$ as $\gamma\to0$. The maximum of $P$ then moves to the single maximum of $g$, which follows from

$$\frac{d\ln g}{dy}=\frac{1}{2y}-\frac12=0\quad\Rightarrow\quad y=1 .$$

Thus

$$\boxed{\;\omega_{\rm peak}\to\omega_0-S=\omega_0-\frac{aA}{L^2}\qquad(\Gamma\to0)\;}$$

The peak shift is one third of the centroid shift. The factor $q^2$ from the volume element removes weight at $q=0$, which pushes the peak away from $\omega_0$. The exponential tail on the low-frequency side pulls the centroid further.

At half maximum, $\sqrt y\,e^{-y/2}=\tfrac12e^{-1/2}$, or after squaring

$$y\,e^{1-y}=\tfrac14 .$$

The two roots are $y_1=$ 0.102 and $y_2=$ 3.69. The full width is $(y_2-y_1)S$, which is 3.59 times $S$. The half width on the low-frequency side is 3.00 times that on the high-frequency side.

## Problem 5: The peak at finite $\Gamma$

Evaluate (2) in closed form, derive the condition for the peak, and find the peak position when $\Gamma\gg S$.

**Solution.** Put $z^2=y+i\gamma$ with $\operatorname{Im}z>0$. Then

$$\frac{\gamma}{(y-t^2)^2+\gamma^2}=\operatorname{Im}\frac{1}{t^2-z^2}.$$

The Faddeeva function is $w(\zeta)=e^{-\zeta^2}\operatorname{erfc}(-i\zeta)$. Its integral representation for $\operatorname{Im}\zeta>0$, taken at $\zeta=z/\sqrt2$, reads

$$\int_0^\infty\frac{e^{-t^2/2}}{t^2-z^2}\,dt=\frac{i\pi}{2z}\,w\!\left(\frac{z}{\sqrt2}\right).$$

With $t^2/(t^2-z^2)=1+z^2/(t^2-z^2)$ it follows that

$$\int_0^\infty\frac{m(t)\,dt}{t^2-z^2}=1+i\sqrt{\frac{\pi}{2}}\;z\,w\!\left(\frac{z}{\sqrt2}\right).$$

The imaginary part, divided by $\pi$, is the line:

$$P(y)=\frac{1}{\sqrt{2\pi}}\operatorname{Re}\left[z\,w\!\left(\frac{z}{\sqrt2}\right)\right]. \tag{3}$$

For the peak, use $w'(\zeta)=-2\zeta w(\zeta)+2i/\sqrt\pi$ and $dz/dy=1/(2z)$:

$$\frac{d}{dy}\left[z\,w\!\left(\frac{z}{\sqrt2}\right)\right]=\frac{1-z^2}{2z}\,w\!\left(\frac{z}{\sqrt2}\right)+\frac{i}{\sqrt{2\pi}} .$$

The last term is imaginary and does not contribute to $P'$. The peak condition is

$$\operatorname{Re}\left[\frac{1}{z}\,w\!\left(\frac{z}{\sqrt2}\right)\right]=\operatorname{Re}\left[z\,w\!\left(\frac{z}{\sqrt2}\right)\right]. \tag{4}$$

There is one peak. On $y>0$ the function $\ln g=\tfrac12\ln y-\tfrac12y+\text{const}$ is concave, and by Ibragimov's theorem the convolution of a log-concave density with a unimodal one is unimodal. Since $P$ is analytic in $y$ and not constant, it has no flat top.

For large $\gamma$, differentiate (2) directly. Setting $P'(y)=0$ gives

$$\left\langle\frac{u}{(1+u^2/\gamma^2)^2}\right\rangle=0,\qquad u=y-t^2, \tag{5}$$

where the average is taken with $m(t)$. For $s\ge0$ the remainder of $(1+s)^{-2}=1-2s+\dots$ is at most $3s^2$, and all moments of $t^2$ are finite. Therefore

$$\langle u\rangle-\frac{2}{\gamma^2}\langle u^3\rangle+O(\gamma^{-4})=0 .$$

Here $\langle u\rangle=y-3$, so to leading order $y=3$. The cubic average is then needed at $y=3$. With $\langle t^{2n}\rangle=(2n+1)!!$,

$$\langle(t^2-3)^3\rangle=7!!-9\cdot5!!+27\cdot3-27=24,$$

and so $\langle u^3\rangle=-24$. The result is

$$y_{\rm peak}=3-\frac{48}{\gamma^2}+O(\gamma^{-4}),\qquad \gamma=\frac{\Gamma}{2S}.$$

The peak shift tends to $S$ for $\Gamma\ll S$ and to the centroid shift $3S$ for $\Gamma\gg S$. The ratio of peak shift to $S$ thus depends on the Lorentzian width, although the centroid does not.

## Problem 6: CeO₂ nanocrystals

A model oxide layer in a memory stack contains CeO₂ nanocrystals of diameter 5 nm. Find the shifts of the Raman-active $F_{2g}$ line from its bulk position in both conventions. Then find the diameter that each convention assigns to a made-up centroid shift of 3 cm⁻¹ towards low frequency.

Frequencies are given as wavenumbers. The three $F_{2g}$ branches are represented by one isotropic parabola. Its extrapolated drop between $q=0$ and $q=2\pi/a_0$ is an assumed $D=$ 80 cm⁻¹, and the Lorentzian width is an assumed $\Gamma=$ 10 cm⁻¹. The lattice constant is $a_0=$ 5.411 Å (compiled value, Stimac 2024).

**Solution.** The drop fixes the curvature:

$$A=D\left(\frac{a_0}{2\pi}\right)^2 .$$

Its value is 0.593 cm⁻¹ nm². The bulk frequency $\omega_0$ cancels from every shift and is not needed.

*Integration over all $\mathbf q$.* The shortest reciprocal lattice vectors of the face-centred cubic lattice have length $2\pi\sqrt3/a_0$. A sphere of radius $Q=\sqrt3\,\pi/a_0$ therefore fits inside the first Brillouin zone. The weight outside this sphere is

$$\int_\tau^\infty m(t)\,dt=\operatorname{erfc}\frac{\tau}{\sqrt2}+\sqrt{\frac2\pi}\;\tau e^{-\tau^2/2},\qquad \tau=\frac{QL}{\sqrt a}.$$

For $a=8\pi^2$ it equals 5.2 × 10⁻⁷, which bounds the weight outside the zone. For $a=2$ the value of $\tau$ is larger and the weight smaller.

*Shifts.* The scale is $S=aA/L^2$, the centroid shift is $3S$, and the peak shift is $Sy_{\rm peak}$ with $y_{\rm peak}$ from (5). The envelope at the surface $r=L/2$ is $e^{-a/4}$.

| Quantity | Richter, $a=2$ | Campbell–Fauchet, $a=8\pi^2$ |
|---|---:|---:|
| envelope at the surface | 0.607 | 2.68 × 10⁻⁹ |
| $S$ (cm⁻¹) | 0.0475 | 1.87 |
| $\gamma=\Gamma/(2S)$ | 105 | 2.67 |
| centroid shift, downward (cm⁻¹) | 0.142 | 5.62 |
| peak shift, downward (cm⁻¹) | 0.142 | 3.94 |

In the Campbell–Fauchet case $y_{\rm peak}=$ 2.10, which lies between the limits 1 and 3. Taking the small-$\Gamma$ value $S$ for the peak shift would give too small a shift, and taking $3S$ too large a one. In the Richter case $3-y_{\rm peak}=$ 0.00428, and the expansion $48/\gamma^2$ gives 0.00433.

The ratio of the two centroid shifts at equal diameter is the ratio of the values of $a$, namely $4\pi^2$.

*Diameter from a shift.* Solving the centroid formula for the diameter gives

$$L=\sqrt{\frac{3aA}{\omega_0-\omega_{\rm centroid}}} .$$

The made-up reading yields 1.09 nm for $a=2$ and 6.84 nm for $a=8\pi^2$. Their ratio is $2\pi$, as found in Problem 2. At given $A$, the centroid fixes $L/\sqrt a$, and a diameter follows from it once the envelope convention is stated. These shifts and diameters are those of the model with the assumed $D$ and $\Gamma$.